\section*{Why Heavily Implanted Nitrogen Activates Less Than Phosphorus in SiC}

\section{Sites and electron counting}

\textbf{Q.} I implant nitrogen into one 4H-SiC sample and phosphorus into another, both at a density near $10^{20}\,\mathrm{cm^{-3}}$, and anneal them alike. The nitrogen layer ends up with far fewer electrons. I am told that nitrogen forms passive complexes with silicon vacancies. Why should phosphorus not do the same?

\textbf{A.} Start with where the atoms sit. Nitrogen replaces carbon. I take phosphorus to replace silicon, an assumption we should return to. A silicon vacancy has four nearest carbon sites at $d=1.886$~\AA, while its nearest silicon sites are twelve in number at $a=3.080$~\AA. Nitrogen can therefore touch the vacancy and phosphorus cannot.

\textbf{Q.} What makes a vacancy with four nitrogen neighbours passive?

\textbf{A.} Count electrons. The four carbon atoms around an empty silicon site each point one orbital at it. That gives eight places for electrons, counting spin, of which four are filled in the neutral vacancy. Each nitrogen that replaces a carbon neighbour brings one more electron. With $m$ nitrogen neighbours there are $4+m$ electrons, so the complex can accept $4-m$ more. Once filled, its charge in units of $e$ is $m-4$. For $m=4$ it is neutral and has nothing left to accept or, in this picture, to donate.

\textbf{Q.} So four donors vanish because the complex is passive?

\textbf{A.} Four carriers vanish, but passivity is not quite the reason. Let $D$ be the density of all donors, $x$ that of isolated ionized donors, $n$ that of electrons, and $C_m$ that of filled vacancies with $m$ donors. Holes are neglected. Donor conservation and neutrality read
\begin{align}
D&=x+\sum_m mC_m, \label{donors}\\
n&=x+\sum_m(m-4)C_m. \label{neutral}
\end{align}
Substituting $x=D-\sum_m mC_m$ into the second line cancels the terms in $m$:
\begin{equation}
n=D-4\sum_m C_m. \label{four}
\end{equation}
A filled vacancy costs four electrons whether it is bare or surrounded by donors. If both samples held the same fixed number of such vacancies, nitrogen and phosphorus would lose equally. The difference must lie in how many vacancies each donor stabilizes, which requires that vacancies can be created and removed during the anneal.

\section{The mass-action law}

\textbf{Q.} Then how many vacancies are there?

\textbf{A.} Assume equilibrium at the anneal temperature $T$, with the complexes frozen in on cooling. Take a dilute crystal with $N_s$ sites per volume on each sublattice, and non-degenerate electrons with band density of states $N_c$. Let $G_0$ be the free energy of making a bare vacancy that holds four extra electrons, taken from the band edge, with the removed silicon atom placed in its reservoir. Let $Z_m$ be the sum of $e^{B/kT}$ over all arrangements of $m$ donors around one vacancy, where $B$ is their binding energy. Up to a constant, the free energy per volume is
\begin{align}
F={}&\sum_m C_m\left[G_0-kT\ln Z_m+kT\left(\ln\frac{C_m}{N_s}-1\right)\right]\nonumber\\
&+kT\,x\left(\ln\frac{x}{N_s}-1\right)+kT\,n\left(\ln\frac{n}{N_c}-1\right).
\end{align}
At fixed $D$, adding one complex changes $x$ by $-m$ and $n$ by $-4$. Since the derivative of $y(\ln y-1)$ is $\ln y$, the minimum obeys
\begin{equation}
0=G_0-kT\ln Z_m+kT\ln\frac{C_m}{N_s}-m\,kT\ln\frac{x}{N_s}-4kT\ln\frac{n}{N_c}.
\end{equation}
Solving for $C_m$ gives
\begin{equation}
C_m=N_sZ_m e^{-G_0/kT}\left(\frac{n}{N_c}\right)^4\left(\frac{x}{N_s}\right)^m. \label{mass}
\end{equation}
The four powers of $n$ are the four captured electrons, and the $m$ powers of $x$ are the captured donors.

\textbf{Q.} What do you use for the binding?

\textbf{A.} One Coulomb rule for both elements: a vacancy of charge $-4e$ attracts donors of charge $+e$, and the donors repel each other. Define $k_C=e^2/(4\pi\varepsilon_0\varepsilon_r)$, which is $1.60$~eV\,\AA\ for an effective $\varepsilon_r=9$. The four carbon sites are a distance $a$ apart, and $m$ donors form $m(m-1)/2$ pairs. For nitrogen,
\begin{align}
B_m&=\frac{4mk_C}{d}-\frac{m(m-1)}{2}\frac{k_C}{a},\\
Z_m&=\binom4m e^{B_m/kT}.
\end{align}
This gives $B_4=10.46$~eV. The rule stands in for a chemical calculation, and its merit here is that it favours neither element except through distance.

\section{Saturation}

\textbf{Q.} Does this give a simple law for the carrier density?

\textbf{A.} Yes, if we keep the passive complex alone. Neutrality then gives $x=n$, and Eq.~(\ref{donors}) becomes $D=n+4C_4$. With $Z_4=e^{B_4/kT}$,
\begin{equation}
D=n+4N_s e^{(B_4-G_0)/kT}\frac{n^8}{N_c^4N_s^4}.
\end{equation}
Define $N_*$ as the value of $n$ at which the two terms are equal. Dividing that equality by $N_*$ and solving for its seventh power,
\begin{equation}
N_*^7=\frac{N_s^3N_c^4}{4}e^{(G_0-B_4)/kT}. \label{scale}
\end{equation}
The second term is therefore $n^8/N_*^7$, and with $u=n/N_*$
\begin{equation}
\frac D{N_*}=u+u^8. \label{law}
\end{equation}
For $D\ll N_*$ nearly every donor is active, and the lost fraction is about $(D/N_*)^7$. At $D=2N_*$ we have $u=1$, so half are active. For $D\gg N_*$ the density grows only as $n\simeq N_*(D/N_*)^{1/8}$: doubling the dose raises it by about 9\%.

\textbf{Q.} Can you put numbers on my layer?

\textbf{A.} Take $D=2.0\times10^{20}\,\mathrm{cm^{-3}}$ and an anneal at $1700\,^\circ$C, where $kT=0.170$~eV. The lattice gives $N_s=4.84\times10^{22}\,\mathrm{cm^{-3}}$. Three conduction valleys with a rough mass of $0.4\,m_e$ give $N_c=3.21\times10^{20}\,\mathrm{cm^{-3}}$. I choose $N_*=3\times10^{19}\,\mathrm{cm^{-3}}$ to put nitrogen in its known rough range. Inverting Eq.~(\ref{scale}),
\begin{align}
G_0&=B_4+kT\ln\frac{4N_*^7}{N_s^3N_c^4}\nonumber\\
&\approx10.46-5.14\approx5.3\ \mathrm{eV}.
\end{align}
The nitrogen saturation level is thus an input. The result for phosphorus, with the same $G_0$, is an output.

For nitrogen, $D/N_*=6.67$, and Eq.~(\ref{law}) gives $u=1.24$, or $n=3.7\times10^{19}\,\mathrm{cm^{-3}}$. Keeping all complexes with nitrogen on the four nearest carbon sites gives $x=3.87\times10^{19}$, $C_3=3.9\times10^{18}$ and $C_4=3.74\times10^{19}\,\mathrm{cm^{-3}}$, with far fewer smaller ones. The total vacancy density is $4.13\times10^{19}\,\mathrm{cm^{-3}}$, so Eq.~(\ref{four}) gives
\begin{equation}
n=(20.0-4\times4.13)\times10^{19}\approx3.5\times10^{19}\ \mathrm{cm^{-3}}.
\end{equation}
That is 17\% activation, with 75\% of the nitrogen in passive complexes.

\section{Phosphorus and the role of passivity}

\textbf{Q.} And phosphorus? It has twelve sites to choose from instead of four.

\textbf{A.} The extra arrangements do not make up for the distance. Consider four phosphorus atoms. Their attraction is $16k_C/a=8.31$~eV. No two sites in the shell are more than $2a$ apart, so six pairs repel by at least $6k_C/(2a)=1.56$~eV. The binding is at most $6.75$~eV, at least $3.7$~eV less than for nitrogen. There are $\binom{12}{4}=495$ arrangements, hence
\begin{equation}
\frac{Z_4^{\mathrm P}}{Z_4^{\mathrm N}}\le495\,e^{-3.7/0.170}\approx2\times10^{-7}.
\end{equation}
Summing all occupations of the shell, from zero to twelve atoms, and averaging over the two kinds of silicon site in 4H-SiC gives $1.4\times10^{17}$ vacancies per $\mathrm{cm^3}$. This is about 290 times fewer than for nitrogen, and 99.7\% of the phosphorus stays active. These figures count the nearest silicon shell only: adding silicon sites out to 6.2~\AA\ gives $2.5\times10^{17}$ vacancies per $\mathrm{cm^3}$, a ratio near 160 and 99.5\% activation, with a slow drift that has not yet stopped at that radius. The contrast is milder than that in $Z_4$ because Eq.~(\ref{mass}) also contains powers of $n$ and $x$, and both are more than five times larger in the phosphorus layer. The result also depends on the chosen $N_*$: lowering it to $10^{19}\,\mathrm{cm^{-3}}$ lowers $G_0$ and leaves about 67\% of the phosphorus active, against 5\% of the nitrogen.

\textbf{Q.} Does the gap appear at every dose?

\textbf{A.} No. In this model, nitrogen and phosphorus are 99.9\% and 100.0\% active at $10^{19}\,\mathrm{cm^{-3}}$, but 32\% and 100\% at $10^{20}\,\mathrm{cm^{-3}}$. At $4\times10^{20}\,\mathrm{cm^{-3}}$ the values are 9\% and 88\%, so in this simple form of the model phosphorus begins to saturate too. That onset is not a firm prediction: $n$ in the phosphorus layer then exceeds $N_c$, where the non-degenerate formula fails, and the omitted effects pull in opposite directions. At this dose Fermi--Dirac statistics alone lowers the phosphorus figure to 79\% and silicon sites out to 6.2~\AA\ alone lower it to 84\%, while Debye screening raises it, to 99\% even with degeneracy included.

The mean logarithmic slope of $n$ for nitrogen between $10^{20}$ and $4\times10^{20}\,\mathrm{cm^{-3}}$ is $0.107$, below $1/8$. Differentiating Eq.~(\ref{law}) shows that the passive complex alone cannot do this:
\begin{equation}
\frac{d\ln n}{d\ln D}=\frac{1+u^7}{1+8u^7}>\frac18.
\end{equation}
The smaller complexes are the sole difference between the two calculations, so they cause the lower slope. Chiefly it is the one with three nitrogen atoms, which carries one negative charge and pulls $n$ below $x$.

\textbf{Q.} You said passivity is not quite the reason. Can that be shown?

\textbf{A.} Forbid the four-nitrogen complex and solve again with everything else fixed. Activation rises merely from 17.4\% to 18.5\%, because three-nitrogen complexes take over. Allowing at most two nitrogen atoms gives 61.5\%, and at most one gives 100.0\%. These last two figures count only the nearest carbon sites. If nitrogen may also occupy carbon sites out to 4.9~\AA, with the limit applied to the nearest four, they fall to 42.5\% and 90.6\% and are still drifting down. What removes the carriers is the binding of several close donors, which makes vacancies cheap.

Passivity shows up in the compensation instead. In the full model the negative charge on vacancies is 10\% of the isolated donor density. With the passive complex forbidden, $n=3.7\times10^{19}$ gives $C_3\simeq(D-n)/4=4.1\times10^{19}$ and $x\simeq D-3C_3=7.8\times10^{19}\,\mathrm{cm^{-3}}$, a ratio of about 50\%. The carrier density would be nearly the same, but the layer would be strongly compensated.

\section{Conditions and the real layer}

\textbf{Q.} Would a hotter anneal help?

\textbf{A.} In this model it does. Since $G_0-B_4$ is negative, Eq.~(\ref{scale}) makes $N_*$ rise with temperature. With $G_0$ and the binding energies held fixed, nitrogen activation at $2\times10^{20}\,\mathrm{cm^{-3}}$ is 11\%, 17\% and 26\% at 1500, 1700 and $1900\,^\circ$C. A more silicon-rich reservoir also helps, because it raises the cost of removing silicon: 0.3~eV more in $G_0$ takes 17\% to 22\% at $1700\,^\circ$C.

\textbf{Q.} What would spoil the argument for phosphorus?

\textbf{A.} Two things within reach of the model, both evaluated for your layer. Phosphorus on carbon sites could surround a silicon vacancy just as nitrogen does. If each atom pays an energy to sit there, and only the carbon sites around the vacancy are counted, that energy must exceed about 0.66~eV for 90\% of the phosphorus to stay active. Complexes with phosphorus on both carbon and silicon sites would raise the required energy, by an amount not sized here. Phosphorus on silicon sites could also surround a carbon vacancy. For a carbon vacancy holding two extra electrons, and counting only its four nearest silicon sites, 90\% activation requires a formation free energy above about 2.6~eV, with the electrons taken from the band edge. These are conditions to be checked by a calculation of the defects, not results of this one.

\textbf{Q.} How close is all this to my real sample?

\textbf{A.} The anneal is typical and the dose is high. As rough measured sizes, nitrogen saturates at a few times $10^{19}\,\mathrm{cm^{-3}}$, while phosphorus can exceed $10^{20}\,\mathrm{cm^{-3}}$. The nearly complete phosphorus activation found here should be read as an upper estimate, since precipitates and other defects are left out and their effect is not sized. Because the nitrogen level is fitted and the binding is a Coulomb stand-in, the model shows that vacancy complexes can produce the contrast, not that they are its cause in a real layer.

Four simplifications can be sized with $G_0$ fixed: non-degenerate electrons, a single set of conduction valleys, a vacancy that always holds four extra electrons, and no Debye screening. For the third, a vacancy with three extra electrons is also allowed, with the same $G_0$ assumed for it. Removing all four raises nitrogen from 17\% to 31\% and leaves phosphorus at 100\%. Screening is the largest single effect, taking nitrogen to 25\%: it lowers the energy of free charges but not that of the neutral complex. Changing $\varepsilon_r$ to 8 or 10, with $N_*$ kept, leaves nitrogen between 16\% and 18\% and phosphorus above 96\%. The absolute nitrogen figure is therefore uncertain by about a factor of two from these causes, while the contrast survives each change.

\textbf{Q.} Is equilibrium reasonable in half an hour?

\textbf{A.} It is an assumption that a real anneal may strain. A vacancy making $\nu t\,e^{-E/kT}$ hops of length $a$ in random directions travels about $a\sqrt{\nu t\,e^{-E/kT}}$. Setting this equal to a layer depth $L$ gives the largest useful barrier,
\begin{equation}
E=kT\ln\frac{\nu t a^2}{L^2}\approx4.2\ \mathrm{eV},
\end{equation}
for $L=200$~nm, $t=30$~min and a rough attempt rate $\nu=10^{13}\,\mathrm{s^{-1}}$. Only a third of the squared distance lies along the depth, which lowers the figure by $kT\ln3$ to about 4.0~eV. This concerns the supply of vacancies. Nitrogen must also move to assemble the complex, and that step is not covered by the estimate. If assembly is incomplete, the populations depend on the damage and on the anneal time. Equation~(\ref{four}) still counts the carriers lost to filled vacancies, but Eq.~(\ref{mass}) no longer says how many there are.

\textbf{Q.} Finally, can I compare $n$ with a Hall measurement at room temperature?

\textbf{A.} For nitrogen at this dose, roughly yes. The frozen-in net donor density of $3.5\times10^{19}\,\mathrm{cm^{-3}}$ lies above a rough Mott density of $9\times10^{18}\,\mathrm{cm^{-3}}$, which belongs to a hydrogenic level of 67~meV, so the electrons should not freeze out onto such donors. For a deeper nitrogen level at 0.09 to 0.12~eV the same criterion gives $1.5$ to $5\times10^{19}\,\mathrm{cm^{-3}}$, depending on how the orbit radius is defined, so some freeze-out onto the deeper sites is not excluded. In a lightly doped layer incomplete ionization would have to be separated first, because it lowers the electron density without any complex being formed. The numerical output below gives the remaining values.

\section*{Calculated quantities}
\begin{verbatim}
C sites next to V_Si: 4 at 1.886 angstrom
Si sites next to V_Si: 12 at 3.080 angstrom
site density per sublattice: 4.840e+22 cm^-3
anneal: 1700 C, kT = 0.1700 eV
inputs: permittivity 9.0, mass 0.4 m_e, valleys 3
band density of states at anneal: 3.212e+20 cm^-3
chosen saturation scale N*: 3.0e+19 cm^-3
binding of 1,2,3,4 N (eV): 3.39 6.27 8.62 10.46
calibrated vacancy free energy G0: 5.31 eV
largest free-energy slope at solution: 0.0023 kT
implanted donors D: 2.0e+20 cm^-3
N: isolated 3.867e+19, electrons 3.479e+19 cm^-3
N: V with 0..4 N (cm^-3): 1.81e+05 2.68e+11 7.03e+15 3.86e+18 3.74e+19
N: share of all N in passive V(N)4: 74.9 %
N: acceptor charge / isolated donors: 0.100
N: electrons by passive-only law: 3.707e+19 cm^-3
P: electrons 1.9943e+20, vacancies 1.43e+17 cm^-3
N: vacancies 4.13e+19 cm^-3
dose (cm^-3), N active (%), P active (%):
  1e+19  99.9  100.0
  3e+19  79.9  100.0
  6e+19  48.6  100.0
  1e+20  31.9  100.0
  2e+20  17.4  99.7
  4e+20  9.2  87.6
N: mean log slope of n from 1e20 to 4e20: 0.107
dose at half activation: N 5.80e+19, P 9.40e+20 cm^-3
largest N complex allowed (m), N active (%):
  4  17.4
  3  18.5
  2  61.5
  1  100.0
  0  100.0
anneal (C), N* (cm^-3), N active (%), G0 and binding fixed:
  1500  1.68e+19  10.7
  1700  3.00e+19  17.4
  1900  4.85e+19  25.9
changed assumption: N active (%), P active (%)
  Fermi-Dirac electrons: 17.0  99.3
  second band 0.12 eV up: 21.5  99.9
  V may hold 3 electrons: 17.4  99.7
  Debye screening: 25.4  100.0
  these four together: 31.5  100.0
  G0 raised by 0.3 eV: 22.0  99.9
  permittivity 8, N* kept: 18.2  100.0
  permittivity 10, N* kept: 15.8  96.6
P stays 90% active if it prefers Si sites by over 0.66 eV
and if V_C(2-) free energy at band edge is over 2.57 eV
intrinsic density at anneal (gap 2.5 eV): 2.4e+17 cm^-3
rough Mott density at use: 9.3e+18 cm^-3
V crosses 200 nm in 30 min if barrier < 4.16 eV (attempts 1e+13/s)
\end{verbatim}
